# Two-electron integrals from Legendre multipoles, Slater integrals and Gaunt coefficients: a numerical check

```python
"""
Result under test: for central-field spin-orbitals (P(r)/r) Y_lm chi_s,
  <ab|g|cd> = spin deltas * delta(ma+mb, mc+md)
              * sum_k c^k(a,c) c^k(d,b) R^k(ab,cd),   g = e^2/(4 pi eps0 r12).
c^k(lm,l'm') = sqrt(4 pi/(2k+1)) * integral of Y*_lm Y_k,m-m' Y_l'm'.
R^k = radial integral of r<^k / r>^(k+1) with Pa(1) Pb(2) Pc(1) Pd(2).
Internally lengths are in Bohr radii a0 and energies in e^2/(4 pi eps0 a0);
printed energies are in eV.
"""
from functools import lru_cache
from math import factorial, gamma, pi, sqrt
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import eval_legendre, lpmv
from pyscf import gto

# ---------- angular functions ----------
def theta_part(l, m, x):
    """Y_lm without exp(i m phi), Condon-Shortley phase, x = cos(theta)."""
    n = abs(m)
    value = sqrt((2*l + 1)/(4*pi)*factorial(l - n)/factorial(l + n))*lpmv(n, l, x)
    return value if m >= 0 else (-1)**n*value

X_NODES, X_WEIGHTS = np.polynomial.legendre.leggauss(24)

@lru_cache(maxsize=None)
def c_coef(k, l, m, lp, mp):
    q = m - mp
    if abs(q) > k:
        return 0.0
    f = (theta_part(l, m, X_NODES)*theta_part(k, q, X_NODES)
         * theta_part(lp, mp, X_NODES))
    return sqrt(4*pi/(2*k + 1))*2*pi*float(np.dot(X_WEIGHTS, f))

# ---------- radial functions: name -> (l, P) ----------
def gaussian_shell(l, alpha):
    norm = sqrt(2*(2*alpha)**(l + 1.5)/gamma(l + 1.5))
    return l, lambda r: norm*r**(l + 1)*np.exp(-alpha*r*r)

Z_1S, Z_2P = 2, 1
SHELLS = {
    "1s": (0, lambda r: 2*Z_1S**1.5*r*np.exp(-Z_1S*r)),
    "2p": (1, lambda r: Z_2P**2.5*r**2*np.exp(-Z_2P*r/2)/sqrt(24)),
}
GAUSS = [("gs", 0, 0.9), ("gp", 1, 0.6), ("gq", 1, 1.7), ("gd", 2, 0.8)]
for name, l, alpha in GAUSS:
    SHELLS[name] = gaussian_shell(l, alpha)

u, wu = np.polynomial.legendre.leggauss(200)
u, wu = (u + 1)/2, wu/2
R_NODES, R_WEIGHTS = 2*u/(1 - u), 2*wu/(1 - u)**2
t, wt = np.polynomial.legendre.leggauss(80)
T_NODES, T_WEIGHTS = (t + 1)/2, wt/2
RT = np.outer(R_NODES, T_NODES)

@lru_cache(maxsize=None)
def pair_density(a, c):
    pa, pc = SHELLS[a][1], SHELLS[c][1]
    return pa(R_NODES)*pc(R_NODES), pa(RT)*pc(RT)

@lru_cache(maxsize=None)
def slater_R(k, a, b, c, d):
    """Larger radius r, smaller radius r*t with 0 < t < 1."""
    outer1, inner1 = pair_density(a, c)
    outer2, inner2 = pair_density(b, d)
    w = T_WEIGHTS*T_NODES**k
    return float(np.dot(R_WEIGHTS, outer1*(inner2 @ w) + outer2*(inner1 @ w)))

def two_electron(a, b, c, d):
    """Derived formula; each spin-orbital is (shell, m, spin)."""
    if a[2] != c[2] or b[2] != d[2] or a[1] + b[1] != c[1] + d[1]:
        return 0.0
    la, lb, lc, ld = (SHELLS[o[0]][0] for o in (a, b, c, d))
    if (la + lb + lc + ld) % 2:
        return 0.0
    low, high = max(abs(la - lc), abs(lb - ld)), min(la + lc, lb + ld)
    total = 0.0
    for k in range(low, high + 1):
        if (k + la + lc) % 2 == 0:
            total += (c_coef(k, la, a[1], lc, c[1])*c_coef(k, ld, d[1], lb, b[1])
                      * slater_R(k, a[0], b[0], c[0], d[0]))
    return total

# ---------- test: generating function gives Legendre polynomials ----------
xs, ts = sp.symbols("x t")
derivative = (1 - 2*xs*ts + ts**2)**sp.Rational(-1, 2)
for k in range(5):
    taylor = derivative.subs(ts, 0)/sp.factorial(k)
    rodrigues = sp.diff((xs**2 - 1)**k, xs, k)/(2**k*sp.factorial(k))
    assert sp.expand(taylor - rodrigues) == 0
    derivative = sp.diff(derivative, ts)

# ---------- test: multipole series against the distance, with error bound ----------
rng = np.random.default_rng(3)
for _ in range(30):
    v1, v2 = rng.normal(size=3), rng.normal(size=3)
    n1, n2 = np.linalg.norm(v1), np.linalg.norm(v2)
    small, large = min(n1, n2), max(n1, n2)
    ratio, cosw = small/large, float(v1 @ v2)/(n1*n2)
    for kmax in (2, 6, 12):
        series = sum(ratio**k*eval_legendre(k, cosw) for k in range(kmax + 1))/large
        error = abs(series - 1/np.linalg.norm(v1 - v2))
        assert error <= ratio**(kmax + 1)/(1 - ratio)/large + 1e-12
    # addition theorem for the same two directions
    phi1, phi2 = np.arctan2(v1[1], v1[0]), np.arctan2(v2[1], v2[0])
    for k in range(7):
        total = sum(theta_part(k, q, v1[2]/n1)*theta_part(k, q, v2[2]/n2)
                    * np.exp(1j*q*(phi1 - phi2)) for q in range(-k, k + 1))
        assert abs(4*pi/(2*k + 1)*total - eval_legendre(k, cosw)) < 1e-11

# ---------- test: selection rules and exchange symmetry of c^k ----------
for l in range(4):
    for lp in range(4):
        for k in range(9):
            largest = 0.0
            for m in range(-l, l + 1):
                for mp in range(-lp, lp + 1):
                    value = c_coef(k, l, m, lp, mp)
                    swapped = c_coef(k, lp, mp, l, m)
                    assert abs(swapped - (-1)**(m - mp)*value) < 1e-12
                    largest = max(largest, abs(value))
            allowed = abs(l - lp) <= k <= l + lp and (k + l + lp) % 2 == 0
            assert (largest > 1e-3) if allowed else (largest < 1e-12)

# ---------- test: every integral of a Gaussian set, no multipoles on one side ----------
mol = gto.M(atom="He 0 0 0", verbose=0,
            basis={"He": [[l, [alpha, 1.0]] for _, l, alpha in GAUSS]})
eri = mol.intor("int2e")
orbitals = [(name, m, 0) for name, l, _ in GAUSS for m in range(-l, l + 1)]
size = len(orbitals)
to_complex = np.zeros((size, size), complex)
start = 0
for name, l, _ in GAUSS:
    # position of the real harmonic of index m; p functions come as x, y, z
    place = {1: 0, -1: 1, 0: 2} if l == 1 else {m: m + l for m in range(-l, l + 1)}
    for m in range(-l, l + 1):
        col, n = start + m + l, abs(m)
        if m == 0:
            to_complex[start + place[0], col] = 1
        else:
            phase = (-1)**n if m > 0 else 1
            to_complex[start + place[n], col] = phase/sqrt(2)
            to_complex[start + place[-n], col] = phase*1j*np.sign(m)/sqrt(2)
    start += 2*l + 1
direct = np.einsum("pqrs,pa,qc,rb,sd->abcd", eri, to_complex.conj(), to_complex,
                   to_complex.conj(), to_complex, optimize=True)
formula = np.array([two_electron(a, b, c, d) for a in orbitals for b in orbitals
                    for c in orbitals for d in orbitals]).reshape((size,)*4)
max_deviation = float(np.max(np.abs(direct - formula)))
nonzero = int(np.sum(np.abs(direct) > 1e-10))
assert max_deviation < 1e-8

# ---------- helium model: exact radial integrals ----------
r, s = sp.symbols("r s", positive=True)
P1 = 2*sp.sqrt(Z_1S**3)*r*sp.exp(-Z_1S*r)
P2 = sp.sqrt(Z_2P**5)*r**2*sp.exp(-sp.Rational(Z_2P, 2)*r)/sp.sqrt(24)
for P, l, n, Z in ((P1, 0, 1, Z_1S), (P2, 1, 2, Z_2P)):
    residual = (-sp.diff(P, r, 2)/2 + (sp.Rational(l*(l + 1), 2)/r**2 - Z/r)*P
                + sp.Rational(Z*Z, 2*n*n)*P)
    assert sp.simplify(residual) == 0
    assert sp.simplify(sp.integrate(sp.expand(P*P), (r, 0, sp.oo)) - 1) == 0

def exact_R(k, rho1, rho2):
    total = 0
    for far, near in ((rho1, rho2), (rho2, rho1)):
        inner = sp.integrate(s**k*near.subs(r, s), (s, 0, r))
        total += sp.integrate(sp.expand(far*inner/r**(k + 1)), (r, 0, sp.oo))
    return sp.nsimplify(sp.simplify(total))

rho11, rho22, rho12 = (sp.powsimp(sp.expand(p)) for p in (P1*P1, P2*P2, P1*P2))
exact = {
    "F0(1s,2p)": (exact_R(0, rho11, rho22), slater_R(0, "1s", "2p", "1s", "2p")),
    "G1(1s,2p)": (exact_R(1, rho12, rho12), slater_R(1, "1s", "2p", "2p", "1s")),
    "F0(2p,2p)": (exact_R(0, rho22, rho22), slater_R(0, "2p", "2p", "2p", "2p")),
    "F2(2p,2p)": (exact_R(2, rho22, rho22), slater_R(2, "2p", "2p", "2p", "2p")),
}
for symbolic, numeric in exact.values():
    assert abs(float(symbolic) - numeric) < 1e-9
F0sp, G1sp, F0pp, F2pp = (float(v[0]) for v in exact.values())

# ---------- test: exchange integral in momentum space ----------
beta = Z_1S + Z_2P/2
norm_sq = (Z_1S**3/pi)*(Z_2P**5/(32*pi))
q_integral = quad(lambda q: q*q/(q*q + beta**2)**6, 0, np.inf, epsabs=1e-15)[0]
K_momentum = norm_sq*2/(3*pi)*(32*pi*beta)**2*q_integral
K_formula = two_electron(("1s", 0, 0), ("2p", 0, 0), ("2p", 0, 0), ("1s", 0, 0))
assert abs(K_momentum - K_formula) < 1e-9
assert abs(K_momentum - G1sp/3) < 1e-9

# ---------- test: 12 determinants of 1s2p ----------
dets = [(("1s", 0, s1), ("2p", m, s2)) for s1 in (0, 1) for s2 in (0, 1)
        for m in (-1, 0, 1)]
H = np.array([[two_electron(a, b, c, d) - two_electron(a, b, d, c)
               for c, d in dets] for a, b in dets])
levels = np.linalg.eigvalsh(H)
assert np.allclose(levels[:9], F0sp - K_momentum, atol=1e-8)
assert np.allclose(levels[9:], F0sp + K_momentum, atol=1e-8)

# ---------- test: 2p2p matrix with total M = 0 ----------
ms = (1, 0, -1)
M0 = np.array([[two_electron(("2p", m, 0), ("2p", -m, 1), ("2p", n, 0), ("2p", -n, 1))
                for n in ms] for m in ms])
levels_pp = np.linalg.eigvalsh(M0)
expected = [F0pp - F2pp/5, F0pp + F2pp/25, F0pp + 2*F2pp/5]
assert np.allclose(levels_pp, expected, atol=1e-8)
M2 = two_electron(("2p", 1, 0), ("2p", 1, 1), ("2p", 1, 0), ("2p", 1, 1))
assert np.min(np.abs(levels_pp - M2)) < 1e-8   # rotation partner must reappear

# ---------- printed numbers ----------
a0 = const.physical_constants["Bohr radius"][0]
EV = const.e/(4*pi*const.epsilon_0*a0)
print(f"Bohr radius a0 = {a0:.6e} m")
print(f"Energy scale e^2/(4 pi eps0 a0) = {EV:.5f} eV")
print("Series for r>/r12 at r</r> = 0.5, cos(omega) = 0.5 (dimensionless):")
print(f"  closed form = {1/sqrt(1 - 2*0.5*0.5 + 0.5**2):.6f}")
for kmax in (0, 1, 2, 4, 8):
    part = sum(0.5**k*eval_legendre(k, 0.5) for k in range(kmax + 1))
    print(f"  sum up to k = {kmax}: {part:.6f}")
print(f"Gaussian set: {size} orbitals, {size**4} integrals, {nonzero} nonzero")
print(f"  largest deviation = {max_deviation:.1e} e^2/(4 pi eps0 a0)")
print(f"Helium model charges: 1s Z = {Z_1S}, 2p Z = {Z_2P}")
print("Angular coefficients (dimensionless):")
for m in ms:
    print(f"  c^1(00,1{m:+d}) = {c_coef(1, 0, 0, 1, m):+.6f}")
for m, n in ((0, 0), (1, 1), (-1, -1), (1, 0), (0, -1), (1, -1)):
    print(f"  c^2(1{m:+d},1{n:+d}) = {c_coef(2, 1, m, 1, n):+.6f}")
print("Radial integrals: exact multiple of e^2/(4 pi eps0 a0), value in eV")
for label, (symbolic, numeric) in exact.items():
    print(f"  {label} = {symbolic} -> {float(symbolic)*EV:.5f} eV")
print(f"1s2p direct J = {F0sp*EV:.5f} eV")
print(f"1s2p exchange K = G1/3 = {K_formula*EV:.5f} eV")
print(f"  K from momentum space = {K_momentum*EV:.5f} eV")
print(f"1s2p triplet repulsion (9 states) = {levels[0]*EV:.5f} eV")
print(f"1s2p singlet repulsion (3 states) = {levels[-1]*EV:.5f} eV")
print(f"Singlet-triplet splitting 2G1/3 = {(levels[-1] - levels[0])*EV:.5f} eV")
print("2p2p matrix, M = 0, pairs (1,-1), (0,0), (-1,1), in eV:")
for row in M0*EV:
    print("  " + "  ".join(f"{v:+.5f}" for v in row))
for label, value in zip(("F0-F2/5", "F0+F2/25", "F0+2F2/5"), levels_pp):
    print(f"  eigenvalue {label} = {value*EV:.5f} eV")
print(f"2p2p element with both m = 1: {M2*EV:.5f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Bohr radius a0 = 5.291772e-11 m
Energy scale e^2/(4 pi eps0 a0) = 27.21139 eV
Series for r>/r12 at r</r> = 0.5, cos(omega) = 0.5 (dimensionless):
  closed form = 1.154701
  sum up to k = 0: 1.000000
  sum up to k = 1: 1.250000
  sum up to k = 2: 1.218750
  sum up to k = 4: 1.145996
  sum up to k = 8: 1.155310
Gaussian set: 12 orbitals, 20736 integrals, 1888 nonzero
  largest deviation = 1.1e-14 e^2/(4 pi eps0 a0)
Helium model charges: 1s Z = 2, 2p Z = 1
Angular coefficients (dimensionless):
  c^1(00,1+1) = -0.577350
  c^1(00,1+0) = +0.577350
  c^1(00,1-1) = -0.577350
  c^2(1+0,1+0) = +0.400000
  c^2(1+1,1+1) = -0.200000
  c^2(1-1,1-1) = -0.200000
  c^2(1+1,1+0) = +0.346410
  c^2(1+0,1-1) = -0.346410
  c^2(1+1,1-1) = -0.489898
Radial integrals: exact multiple of e^2/(4 pi eps0 a0), value in eV
  F0(1s,2p) = 778/3125 -> 6.77455 eV
  G1(1s,2p) = 896/78125 -> 0.31208 eV
  F0(2p,2p) = 93/512 -> 4.94269 eV
  F2(2p,2p) = 45/512 -> 2.39163 eV
1s2p direct J = 6.77455 eV
1s2p exchange K = G1/3 = 0.10403 eV
  K from momentum space = 0.10403 eV
1s2p triplet repulsion (9 states) = 6.67052 eV
1s2p singlet repulsion (3 states) = 6.87857 eV
Singlet-triplet splitting 2G1/3 = 0.20805 eV
2p2p matrix, M = 0, pairs (1,-1), (0,0), (-1,1), in eV:
  +5.03836  -0.28700  +0.57399
  -0.28700  +5.32535  -0.28700
  +0.57399  -0.28700  +5.03836
  eigenvalue F0-F2/5 = 4.46437 eV
  eigenvalue F0+F2/25 = 5.03836 eV
  eigenvalue F0+2F2/5 = 5.89934 eV
2p2p element with both m = 1: 5.03836 eV
ALL CHECKS PASSED
```
